# String Method for Polarization Switching in Strained Ferroelectric Films: Rotation or Collapse

## Two stationary strings

For a model BaTiO3 film at zero misfit strain, two strings of 61 polarization states are relaxed by the same algorithm. One is seeded straight along the film normal, the other is bent sideways. Both come to rest. The first has its top at $P=0$, which lies 10.87 meV/nm³ above the lowest uniformly polarized well. The second has its top only 4.95 meV/nm³ above that well. Apart from a small discretization error, no force remains across either string, yet only the second gives the switching barrier. The difference lies in the curvature of the energy surface and in what an exactly symmetric seed can explore.

## The strained energy surface

The film is uniformly polarized, $\mathbf P=(P_1,P_2,P_3)$, with axis 3 along its normal. The substrate imposes equal in-plane strains $u$, measured from the unpolarized cubic lattice, and no in-plane shear. Negative $u$ is compression. The top surface is stress-free, and temperature and strain are fixed. There is no applied field, and the electrodes are at first taken to screen perfectly. The algebra holds in atomic units, where $1/\varepsilon_0$ becomes $4\pi$.

Let $x=P_1^2$, $y=P_2^2$, $z=P_3^2$. The energy density is a sixth-order Landau polynomial, with coefficients $a_1,\dots,a_{123}$, plus the elastic energy of the strain that differs from the spontaneous strain. The free strains adjust until their conjugate stresses vanish. What remains is the energy of the in-plane mismatches

$$e_1=u-Q_{11}x-Q_{12}(y+z),\quad e_2=u-Q_{11}y-Q_{12}(x+z),\quad e_6=-Q_{44}P_1P_2 .$$

With only in-plane stresses present, these are related to stress by the compliances $s_{11},s_{12},s_{44}$. The combinations $e_1\pm e_2$ decouple, with compliances $s_\pm=s_{11}\pm s_{12}$, so that

$$f_{\rm el}=\frac{(e_1+e_2)^2}{4s_+}+\frac{(e_1-e_2)^2}{4s_-}+\frac{e_6^2}{2s_{44}} .$$

Put $Q_\pm=Q_{11}\pm Q_{12}$. Then $e_1+e_2=2u-Q_+(x+y)-2Q_{12}z$ and $e_1-e_2=-Q_-(x-y)$. Squaring, and dropping the constant $u^2/s_+$, gives

$$\begin{aligned}f={}&A(x+y)+Cz+B(x^2+y^2)+Dz^2+Hxy+E(x+y)z\\&+a_{111}(x^3+y^3+z^3)+a_{123}xyz\\&+a_{112}[x^2(y+z)+y^2(x+z)+z^2(x+y)].\end{aligned}$$

The cross terms between $2u$ and the polarization give the strain-dependent coefficients

$$A=a_1-\frac{uQ_+}{s_+},\qquad C=a_1-\frac{2uQ_{12}}{s_+}.$$

The squares of the polarization terms give

$$B=a_{11}+\frac{Q_+^2}{4s_+}+\frac{Q_-^2}{4s_-},\qquad D=a_{11}+\frac{Q_{12}^2}{s_+},$$

$$H=a_{12}+\frac{Q_+^2}{2s_+}-\frac{Q_-^2}{2s_-}+\frac{Q_{44}^2}{2s_{44}},\qquad E=a_{12}+\frac{Q_{12}Q_+}{s_+}.$$

Here $Q_+>0$ and $Q_{12}<0$. Compression therefore raises $A$ and lowers $C$, favouring normal polarization.

The example uses rough, rounded coefficients of the size usual for BaTiO3 near room temperature; they are listed in the numerical output. In coefficient arithmetic, polarization is in C/m² and energy density in MJ/m³. Clamping changes $a_{11}=-640$ into $B=92.4$, while $D=-309.8$ stays negative.

## A lower bound for every path

Reversal takes $P_3$ from positive to negative. By continuity, every path crosses the plane $P_3=0$, so its highest energy is at least the lowest energy on that plane. With $f_w$ the well energy,

$$\Delta f\ \ge\ \min_{P_1,P_2} f(P_1,P_2,0)-f_w .$$

The two wells are mirror images and have equal energy. The bound is attained if the minimum on the plane is unstable along $P_3$ and its downhill paths reach the two wells. If that state is stable along $P_3$, it is an intermediate well and the path must climb higher elsewhere.

To find the minimum, write the quartic terms on the plane as $B(x-y)^2+Kxy$ with $K=2B+H$. Here $K=2(92.4)-154.1=30.7$ (30.8 before rounding), so $B$ and $K$ are both positive. The sixth-order terms on the plane are also positive. Two cases follow.

If $A>0$, every term on the plane is non-negative and the minimum is $P=0$. The Hessian there is $\mathrm{diag}(2A,2A,2C)$. For $C<0$ it has one negative curvature, so collapse through zero is a genuine pass.

If $A<0$ and $C<0$, all three curvatures at $P=0$ are negative. It is a maximum, and a path through it can be lowered by moving it sideways. The change occurs at $A=0$:

$$u^*=\frac{a_1s_+}{Q_+}=\frac{-27\times5.6\times10^{-6}}{0.067}=-0.226\ \% .$$

To locate the in-plane state for $A<0$, fix $t=x+y$ and let $\delta=x-y$, so that $xy=(t^2-\delta^2)/4$. The terms in $\delta^2$ have the coefficient

$$\frac{2B-H}{4}+\frac{(3a_{111}-a_{112})\,t}{4}.$$

The second part follows from $x^3+y^3=t^3-3txy$ and $x^2y+xy^2=txy$. Both parts are positive for these coefficients, so the minimum has $x=y$. On that diagonal, with $M=2(a_{111}+a_{112})=24800$,

$$f=2Ax+Kx^2+Mx^3,\qquad 2A+2Kx+3Mx^2=0,$$

and the positive root is

$$x=\frac{-K+\sqrt{K^2-6AM}}{3M}.$$

Rotation lowers the barrier, relative to collapse from the same well, by $|f(x)|$.

Two limits describe the onset. Extremely close to $u^*$, the quartic term controls the root. Then $x\simeq-A/K$, and substitution gives $f\simeq-2A^2/K+A^2/K=-A^2/K$. This requires $6|A|M\ll K^2$, or $|A|\ll0.006$ MJ m/C². Since $A$ changes by about 120 MJ m/C² per percent of strain, that interval is only about $5\times10^{-5}$ % wide. Beyond it the sixth-order term takes over: $3Mx^2\simeq-2A$, hence $Mx^3\simeq-2Ax/3$ and

$$f\simeq\frac{4}{3}Ax=-\frac{4}{3}|A|\sqrt{\frac{2|A|}{3M}} .$$

At $u=-0.2$ %, where $A=-3.07$, this gives $-0.037$ MJ/m³. The printed barriers differ by $2.892-2.857=0.035$ MJ/m³. Neglecting the quartic term thus overstates the saving by about 7 % at this strain, and by more closer to $u^*$.

## The string algorithm

A minimum-energy path is a curve along which $\nabla f$ has no component perpendicular to the curve. At its top the tangential component vanishes too, so the top is a stationary point. If the top had a second negative curvature, a sideways displacement would lower it. A generic optimal pass therefore has one negative curvature. The perpendicular-force condition does not enforce this.

The string consists of images $\mathbf P_i$, and each cycle has two operations:

1. Move every image downhill, $\mathbf P_i\leftarrow\mathbf P_i-\tau\nabla f(\mathbf P_i)$.
2. Measure cumulative chord length and place the images at equal intervals by linear interpolation.

The second operation cancels sliding along the curve, which would otherwise empty the region near the pass. The end images are not moved by it, so they descend freely until they reach stationary states. Iteration stops when no component changes by more than $10^{-10}$ C/m² in a cycle, with a ceiling of 12000 cycles.

The bent seed has $P_3$ running from $-30$ to $30$ uC/cm², with constant $P_1=10$ and $P_2=7$ uC/cm². It is mirror-symmetric, and its odd number of images puts the central one on $P_3=0$. By symmetry that image stays at half the arc length, and redistribution leaves it in place. It therefore performs steepest descent within the plane, which is the minimization required by the lower bound. In general this finds a local minimum, so a global comparison is still needed.

The straight seed has $P_1=P_2=0$. Since $\partial f/\partial P_1=2P_1\,\partial f/\partial x$, and likewise for $P_2$, its sideways force is zero, and interpolation between zeros gives zeros. It cannot leave the axis even when $P=0$ is a maximum.

## Step size and convergence

Near a well, an error along a Hessian eigenvector of curvature $\lambda$ is multiplied by $1-\tau\lambda$ in each descent step. Stability requires $0<\tau<2/\lambda_{\max}$. On the normal axis, stationarity reads $C+2Dz+3a_{111}z^2=0$. Using it to remove $C$ from the second derivative,

$$\frac{\partial^2 f}{\partial P_3^2}=2C+12Dz+30a_{111}z^2=8Dz+24a_{111}z^2 .$$

At $-1$ % strain, $P_3=31.83$ uC/cm² gives $z=0.1013$ and a curvature of about 1700. The step $\tau=5\times10^{-4}$ makes $\tau\lambda=0.85$, safely below 2.

The softest direction sets the cost. At $-0.2$ % the normal well has $z=0.0641$ and sideways curvature

$$2(A+Ez+a_{112}z^2)=2(-3.07-12.47+18.50)\simeq5.9 .$$

A sideways error then shrinks by only 0.3 % per step. An end image starting 0.1 C/m² off axis moves about $3\times10^{-4}$ C/m² in its first linearized step. Reaching $10^{-10}$ takes about $\ln(3\times10^6)/0.003\simeq5000$ steps; the run took 4795. The error left in this mode is about $10^{-10}/0.003\simeq3\times10^{-8}$ C/m², some three hundred times the last change. A small change per cycle is therefore not itself an error estimate.

A sideways disturbance at $P=0$ grows by the factor $1+2\tau|A|$ when $A<0$. Its e-folding time is about 37 steps at zero strain but about 330 at $-0.2$ %. Near $u^*$, a weakly bent string can look settled before it has left the maximum.

## Discretization error

Let neighbouring images be a distance $h$ apart on a path of curvature $\kappa$. Descent slides an image by $\delta=\tau|g_\parallel|$, where $g_\parallel$ is the gradient along the path. Interpolating back on a chord displaces it towards the inside of the bend by $\kappa\delta(h-\delta)/2$. If the perpendicular curvature $\lambda_\perp$ is positive, each step removes $\tau\lambda_\perp d$ of an offset $d$. Balancing the two for $\delta\ll h$ gives

$$d\simeq\frac{\kappa|g_\parallel|h}{2\lambda_\perp}.$$

This local estimate neglects transport of the error along the string. In the limit $\delta\ll h$ it is first order in $h$ and independent of $\tau$, so a smaller time step does not straighten out a corner-cutting error. The run at zero strain is not in this limit: the gradient along the path reaches about 6 MV/m, so $\delta$ reaches about 0.3 uC/cm², nearly half of $h$. The offset then carries a factor $1-\delta/h$, and a smaller step makes it somewhat larger. The formula gives the order of magnitude of the offset, a few hundredths of a uC/cm², and not its value. At the pass $g_\parallel=0$, and the leading error vanishes there.

The path at zero strain was compared with a steepest-descent trajectory started 0.1 uC/cm² from the pass along $P_3$. The largest distance from an image to the trajectory was 0.100 uC/cm². That equals the starting displacement, so the figure is an upper limit on the path error and does not resolve it. The images are about 0.7 uC/cm² apart.

If no image sat on the pass, the nearest could be $h/2$ away and the barrier would be underestimated by about $|\lambda_-|h^2/8$, where $\lambda_-$ is the negative curvature. At zero strain this is about $3\times10^{-4}$ MJ/m³, or 0.04 % of the barrier. The central image removes this error here.

## Three strains

**At $-1$ %**, $A=92.64$ and $C=-180.57$. The bent string returns to the axis and passes through zero. With $z=0.1013$, the well energy is

$$Cz+Dz^2+a_{111}z^3=-18.30-3.18+8.22=-13.26\ \text{MJ/m}^3 .$$

The barrier is therefore 13.26 MJ/m³, or 82.8 meV/nm³.

**At $-0.2$ %**, the well is still normal, with $P_3=25.32$ uC/cm², but the pass has $P_1=P_2=9.32$ uC/cm². The barrier is 17.83 meV/nm³ against 18.05 for collapse, a saving of 1.2 %. The path is a compromise: $|P|$ at the pass is about half its well value. The straight string ends in genuine wells here, so checking its ends would not expose the error. The three negative curvatures at its top do.

**At zero strain**, $A=C=-27$. The well is tilted, with components 14.24, 14.24 and 20.22 uC/cm². The diagonal formula gives

$$x=\frac{-30.7+\sqrt{30.7^2+6(27)(24800)}}{74400}=0.0265,$$

$$f=-1.433+0.022+0.463=-0.948\ \text{MJ/m}^3 .$$

Collapse from the well costs 1.741 MJ/m³, so rotation costs $1.741-0.948=0.793$ MJ/m³, or 4.95 meV/nm³. The saving is 54 %. The polarization keeps 81 % of its magnitude at the pass, $23.03/28.53$, and reverses $P_3$ while $P_1$ and $P_2$ keep their signs. The coefficient of $P_3^2$ at the pass is

$$C+2Ex+(2a_{112}+a_{123})x^2\simeq-27.5,$$

which confirms instability along $P_3$. The straight string is wrong at its ends as well, since its end states have two negative curvatures. Its own height, from the axis formula with $z=0.0493$, is about 7.1 meV/nm³. That is neither the collapse barrier from the true well nor the switching barrier.

A flooding search checks the height of the pass without following a path; only the well is taken from the string. It finds the lowest energy at which neighbouring points of a 1 uC/cm² grid connect the wells. At zero strain it gives 4.962 meV/nm³, against 4.951 from the string. The nearest diagonal grid point is $p=0.16$ C/m², 0.0029 from the pass. With $f=2Ap^2+Kp^4+Mp^6$, the second derivative in $p$ is about 425, and $\tfrac12(425)(0.0029)^2=0.0018$ MJ/m³, or 0.011 meV/nm³. Grid spacing accounts for the difference.

The strain $u^*$ is not where the well tilts. Tilting begins at $-0.179$ %, where $A+Ez+a_{112}z^2=0$ at the normal well. Between $-0.226$ % and $-0.179$ %, a normal well switches by a path that leaves the normal. At $0.155$ % tension, the in-plane state becomes stable along $P_3$. The tilted wells disappear almost at once, before $0.156$ %, and no normal polarization is then left to reverse.

## What the uniform film leaves out

A uniform barrier must be multiplied by the volume that reverses together. At 300 K, $k_BT=25.85$ meV equals the barrier of 0.31 nm³ at $-1$ % and 5.2 nm³ at zero strain. A 10 nm cube at zero strain has a barrier of about 5 eV.

Large regions can reverse by moving a domain wall. Let $\Delta f$ now denote energy density above the well, and add an isotropic gradient energy $\kappa_g|d\mathbf P/ds|^2$, where $s$ is distance across the wall. Since $a^2+b^2\ge2ab$,

$$\sigma=\int\!\left[\kappa_g\left|\frac{d\mathbf P}{ds}\right|^2+\Delta f\right]ds\ \ge\ 2\int\sqrt{\kappa_g\Delta f}\,|d\mathbf P| .$$

For a given polarization path, equality is reached by choosing the profile so that the two terms are equal. At $-1$ % the string lies on the normal axis, and the integral along it is the energy of a one-component wall. At zero strain the string is bent, and the integral is an upper bound, because another polarization path may give a smaller value. With the rough value $\kappa_g=5\times10^{-11}$ J m³/C², it gives 23.1 mJ/m² at $-1$ % and at most 3.6 mJ/m² at zero strain.

For a cylinder of radius $R$ through the film, wall energy grows as $2\pi R\sigma$ per unit thickness and the uniform barrier as $\pi R^2$ times the barrier density. They are equal at $R=2\sigma/(\text{barrier density})$: 3.5 nm at $-1$ %, and at most 9.1 nm at zero strain. These estimates treat the wall as flat and omit its elastic and electrostatic fields. They also treat the polarization as continuous. At $-1$ %, equality of the two terms at the wall centre gives a width of about $2P_3\sqrt{\kappa_g/\Delta f}\simeq1.2$ nm, with $P_3$ the well value and $\Delta f$ the barrier density. That is only about three unit cells, so the continuum estimate is rough there.

Imperfect electrodes also matter. Let each have an effective screening length $\ell$ much smaller than the film thickness $d$. The screening charge per area is then nearly $P_3$, and the two electrodes store $P_3^2\ell/\varepsilon_0$ per area. Dividing by $d$ adds $\ell/(\varepsilon_0d)$ to $C$. For a rough $\ell=0.01$ nm and $d=100$ nm, this is 11.3 MJ m/C². The barrier falls from 82.8 to 75.7 meV/nm³ at $-1$ %, but from 4.95 to 2.36 at zero strain. Warming by 10 K, counted through $a_1$ alone, lowers the two barriers by 2.5 % and 12 %.

Beside a real BaTiO3 film, the model polarizations of 25 to 32 uC/cm² are reasonable: the bulk value near room temperature is roughly 26. A strain of $-1$ % is demanding for a film as thick as 100 nm, where dislocations may relax it. Relaxation to $-0.2$ % would cut the model barrier from 83 to 18 meV/nm³. Under an opposing normal field, the uniform well loses stability at 0.68 MV/cm at $-1$ % and 0.06 MV/cm at zero strain, compared with an assumed rough breakdown field of 1 MV/cm. Real films usually break the assumption of uniform reversal, because walls start at defects and electrodes, so these fields are not predictions of measured coercive fields. Near zero strain the uniform well itself need not be the state of a real film. A mixture of tetragonal domains, a fraction $\phi$ polarized along the normal and the rest shared between the two in-plane axes, has no average mismatch when $\phi Q_{12}+(1-\phi)Q_+/2=0$, or $\phi\simeq0.44$. Its energy is then the bulk tetragonal value, about $-2.3$ MJ/m³ against $-1.74$ for the tilted well, before the cost of walls and local stresses is added. The tilted well and its rotation path therefore describe a single-domain film, and a thick film may split into domains instead. Landau terms beyond sixth order are also absent, and their effect has not been estimated here. The barrier at zero strain, a difference between two nearby energies, is sensitive to the coefficients: raising $a_{12}$ by 10 % lowers it by about 5 %, while the barrier at $-1$ % does not depend on $a_{12}$.

## Computed results

```
BaTiO3 film, rough rounded coefficients
a1 -27 MJ m/C2; a11 -640, a12 320 MJ m5/C4
a111 7900, a112 4500, a123 4900 MJ m9/C6
Q11 0.11, Q12 -0.043, Q44 0.059 m4/C2
s11 8.3, s12 -2.7, s44 9.2 1/TPa
clamped quartic B 92.4, D -309.8 MJ m5/C4
clamped quartic H -154.1, E -194.5 MJ m5/C4
images 61; descent step 5.0e-04 C2/(MJ m)
collapse-to-rotation strain u* -0.2257 %
normal well tilts above strain -0.1794 %
in-plane state is a saddle below strain 0.1551 %
strain -1.0 %: A 92.64, C -180.57 MJ m/C2
  well P1,P2,P3 0.00 0.00 31.83 uC/cm2
  pass P1,P2,P3 0.00 0.00 0.00 uC/cm2
  |P| well 31.83, pass 0.00 uC/cm2
  barrier: collapse 82.757, string 82.757 meV/nm3
  the same: 13.2591, 13.2591 MJ/m3; saving 0.00 %
  flooding barrier 82.757 meV/nm3
  negative curvatures: P=0 1, axis-string end 0; steps 190
strain -0.2 %: A -3.07, C -57.71 MJ m/C2
  well P1,P2,P3 0.00 0.00 25.32 uC/cm2
  pass P1,P2,P3 9.32 9.32 0.00 uC/cm2
  |P| well 25.32, pass 13.18 uC/cm2
  barrier: collapse 18.049, string 17.832 meV/nm3
  the same: 2.8918, 2.8570 MJ/m3; saving 1.20 %
  flooding barrier 17.834 meV/nm3
  negative curvatures: P=0 3, axis-string end 0; steps 4795
strain 0.0 %: A -27.00, C -27.00 MJ m/C2
  well P1,P2,P3 14.24 14.24 20.22 uC/cm2
  pass P1,P2,P3 16.29 16.29 0.00 uC/cm2
  |P| well 28.53, pass 23.03 uC/cm2
  barrier: collapse 10.867, string 4.951 meV/nm3
  the same: 1.7411, 0.7933 MJ/m3; saving 54.44 %
  flooding barrier 4.962 meV/nm3
  negative curvatures: P=0 3, axis-string end 2; steps 334
zero-strain path deviation from flow 0.100 uC/cm2
electrode screening length 0.01 nm (rough), film 100 nm
added normal coefficient 11.29 MJ m/C2
gradient coefficient 5.0e-11 J m3/C2 (rough)
a1 slope 0.33 MJ m/(C2 K) (rough); kT at 300 K 25.85 meV
breakdown field 1.0 MV/cm (rough)
neglected effects at strain -1.0 %:
  barrier with screening loss 75.709 meV/nm3
  barrier 10 K warmer 80.678 meV/nm3
  volume with barrier kT 0.312 nm3
  well loses stability at 0.682 MV/cm, 0.682 of breakdown
  wall energy from path 23.13 mJ/m2; wall cheaper above radius 3.49 nm
neglected effects at strain 0.0 %:
  barrier with screening loss 2.359 meV/nm3
  barrier 10 K warmer 4.373 meV/nm3
  volume with barrier kT 5.221 nm3
  well loses stability at 0.063 MV/cm, 0.063 of breakdown
  wall energy from path 3.61 mJ/m2; wall cheaper above radius 9.10 nm
```
